# Time lag and steady flux in films with nonsorbing flakes: a program that tests the result

```python
# RESULT UNDER TEST
# Aligned flakes that neither sorb nor conduct, volume fraction f, aspect
# ratio a = width/thickness, in a film with linear sorption.
# Nielsen's steady permeability: P/P0 = (1-f)/tau, tau = 1 + a f/2.
# Claim: the time lag grows by tau, whereas the steady flux falls by
# tau/(1-f).  In general lag factor = (1-f) * flux reduction, in the limit
# of many layers, provided that the flakes are spread evenly and arranged
# alike at every depth; the film faces give a correction of order 1/layers.
# Exact lag for any obstacles: integral of u(1-u) over polymer / conductance,
# u = steady profile (1 upstream, 0 downstream), diffusivity 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh_tridiagonal
from scipy.sparse import coo_matrix, diags, identity
from scipy.sparse.csgraph import dijkstra
from scipy.sparse.linalg import splu


def flake_grid(layers, layer_rows, flake_rows, period, width, shift):
    """True marks flake cells; every second layer is displaced by shift."""
    solid = np.zeros((layers * layer_rows, period), dtype=bool)
    first = (layer_rows - flake_rows) // 2
    columns = np.arange(period)
    for k in range(layers):
        row = (columns - shift * (k % 2)) % period < width
        start = k * layer_rows + first
        solid[start:start + flake_rows] = row
    return solid


def neighbours(solid):
    """Number the polymer cells and list vertical and sideways pairs."""
    index = -np.ones(solid.shape, dtype=int)
    index[~solid] = np.arange(np.count_nonzero(~solid))
    both = (index[:-1] >= 0) & (index[1:] >= 0)
    vertical = (index[:-1][both], index[1:][both])
    right = np.roll(index, -1, axis=1)
    both = (index >= 0) & (right >= 0)
    sideways = (index[both], right[both])
    return index, vertical, sideways


def resolved_film(solid, dx, dy, transient=True):
    """Flux reduction, lag factor from u(1-u), lag factor from time steps."""
    index, (vi, vj), (si, sj) = neighbours(solid)
    n = index.max() + 1
    i = np.concatenate([vi, si])
    j = np.concatenate([vj, sj])
    g = np.concatenate([np.full(len(vi), dx / dy), np.full(len(si), dy / dx)])
    links = coo_matrix((g, (i, j)), shape=(n, n)).tocsr()
    links = links + links.T
    inlet = np.zeros(n)
    outlet = np.zeros(n)
    inlet[index[0]] = 2 * dx / dy
    outlet[index[-1]] = 2 * dx / dy
    total = np.asarray(links.sum(axis=1)).ravel() + inlet + outlet
    matrix = (diags(total) - links).tocsc()
    u = splu(matrix, permc_spec="MMD_AT_PLUS_A").solve(inlet)
    conductance = outlet @ u
    length = solid.shape[0] * dy
    plain_lag = length**2 / 6
    reduction = solid.shape[1] * dx / length / conductance
    lag = np.sum(u * (1 - u)) * dx * dy / conductance
    if not transient:
        return reduction, lag / plain_lag, None
    # Implicit Euler: its summed release has the right final intercept
    # for any step size, so long steps are permissible here.
    step = 0.5 * lag
    store = dx * dy / step
    stepper = splu((matrix + store * identity(n)).tocsc(),
                   permc_spec="MMD_AT_PLUS_A")
    c = np.zeros(n)
    released = 0.0
    count = 45
    for _ in range(count):
        c = stepper.solve(store * c + inlet)
        released += step * (outlet @ c)
    lag_steps = count * step - released / (outlet @ c)
    return reduction, lag / plain_lag, lag_steps / plain_lag


def slab(length, storage, conductivity, cells=200):
    """Uniform slab: steady flux, lag from Q(t), flux fraction at 3 lags."""
    h = length / cells
    k = conductivity / h
    main = np.full(cells, 2 * k)
    main[0] = main[-1] = 3 * k
    rate, modes = eigh_tridiagonal(main / (storage * h),
                                   np.full(cells - 1, -k / (storage * h)))
    source = np.zeros(cells)
    source[0] = 2 * k / (storage * h)
    weight = 2 * k * modes[-1] * (modes.T @ source) / rate
    end = 2 * storage * length**2 / conductivity
    t = np.linspace(0, end, 4001)
    flux = (1 - np.exp(-np.outer(t, rate))) @ weight
    lag = end - simpson(flux, x=t) / flux[-1]
    late = np.sum(weight * (1 - np.exp(-3 * lag * rate))) / np.sum(weight)
    return flux[-1], lag, late


# ---- inputs: rough round values, oxygen in glass-flake epoxy coating ----
thickness_cm = 0.1
D = 1e-8              # cm2/s
S = 1e-3              # cm3(STP)/(cm3 cmHg)
flake_thick_um, flake_width_um = 5.0, 200.0
f = 0.25
T = 298.15
pressure = 16.0       # cmHg of oxygen, about that in air
a = flake_width_um / flake_thick_um
tau = 1 + a * f / 2
reduction_nielsen = tau / (1 - f)

# ---- uniform medium with Nielsen's conductance and reduced storage ----
flux0, lag0, _ = slab(1.0, 1.0, 1.0)
assert abs(lag0 * 6 - 1) < 1e-3
flux1, lag1, late = slab(1.0, 1 - f, (1 - f) / tau)
lag_factor = lag1 / lag0
assert abs(lag_factor / tau - 1) < 1e-3
assert abs(flux0 / flux1 / lag_factor * (1 - f) - 1) < 1e-3

# ---- literal tube: length tau, same polymer volume ----
tube_flux, tube_lag, _ = slab(tau, 1.0, 1.0)
tube_reduction = flux0 / (tube_flux * (1 - f) / tau)
tube_lag_factor = tube_lag / lag0
assert abs(tube_lag_factor / tau**2 - 1) < 1e-3
assert abs(tube_lag_factor / tube_reduction / (1 - f) - 1) < 1e-3

# ---- Nielsen's path count against a shortest-path search ----
maze = flake_grid(10, 8, 2, 200, 199, 100)
index, (vi, vj), (si, sj) = neighbours(maze)
i, j = np.concatenate([vi, si]), np.concatenate([vj, sj])
graph = coo_matrix((np.ones(len(i)), (i, j)), shape=(index.max() + 1,) * 2)
steps = dijkstra(graph.tocsr(), directed=False, unweighted=True,
                 indices=index[0, 99])
path_found = (steps[index[-1]].min() + 1) / maze.shape[0]
path_count = 1 + (199 / 2) * maze.mean() / 2
# slits of finite width change the count by about one percent
assert abs(path_found / path_count - 1) < 0.02

# ---- resolved ribbons with the same f and a; cells 5 um by 1 um ----
# These cells make the reduction and the lag factor about 2 to 5 % too high;
# the ratio of the two is hardly affected.
DX, DY, LAYERS = 5.0, 1.0, 62
HALF = LAYERS // 2


def ribbons(shift_um, layers=LAYERS, fine=1):
    return flake_grid(layers, 16 * fine, 5 * fine, 50 * fine, 40 * fine,
                      int(round(shift_um / DX)) * fine)


assert abs(ribbons(0).mean() - f) < 1e-12
blank = resolved_film(np.zeros((200, 4), dtype=bool), DX, DY)
assert abs(blank[0] - 1) < 1e-6 and abs(blank[2] - 1) < 1e-3
scan = {s: resolved_film(ribbons(s), DX, DY, False)[0]
        for s in range(5, 55, 5)}
match = min(scan, key=lambda s: abs(scan[s] - reduction_nielsen))
assert abs(scan[match] / reduction_nielsen - 1) < 0.15
cases = {}
ends = {}
for s in (0, match, 60, 125):
    cases[s] = resolved_film(ribbons(s), DX, DY)
    red, lag_exact, lag_time = cases[s]
    assert abs(lag_exact / lag_time - 1) < 1e-6
    ratio = lag_time / red
    # the film faces shift the ratio by about one layer's share at most
    assert abs(ratio / (1 - f) - 1) < 2 / LAYERS
    # Resistance added per extra layer gives the reduction of an endless
    # stack; steady fluxes alone then predict the face correction.
    red_half, lag_half, _ = resolved_film(ribbons(s, HALF), DX, DY, False)
    red_endless = (LAYERS * red - HALF * red_half) / (LAYERS - HALF)
    predicted = (1 - f) * red / red_endless
    # linear extrapolation in 1/layers to infinitely many layers
    limit = 2 * ratio - lag_half / red_half
    # what remains is of order 1/layers squared
    assert abs(ratio / predicted - 1) < 0.003
    assert abs(limit / (1 - f) - 1) < 0.003
    ends[s] = (predicted, limit)
assert cases[125][0] > 2 * cases[0][0]

coarse = resolved_film(ribbons(match, 10), DX, DY, False)[0]
finer = resolved_film(ribbons(match, 10, 2), DX / 2, DY / 2, False)[0]
grid_change = finer / coarse - 1
assert abs(grid_change) < 0.10   # sharp flake edges converge slowly

few = {}
for layers in (2, 10):
    red, _, lag_time = resolved_film(ribbons(125, layers), DX, DY)
    few[layers] = lag_time / red
assert few[2] < 0.9 * (1 - f)

# ---- worked example ----
hour = const.hour
barrer = 1e-10
P0 = D * S / barrer
P1 = P0 * flux1 / flux0
theta0 = thickness_cm**2 / (6 * D) / hour
theta1 = theta0 * lag_factor
flux_unit = 1e4 * const.day
J0 = D * S * pressure / thickness_cm * flux_unit
J1 = J0 * flux1 / flux0

# ---- neglected effects for these numbers ----
cmHg = 10 * const.torr
gas_store = cmHg / const.atm * const.zero_Celsius / T
void_ratio = gas_store / S
void = 0.01
void_storage = 1 - f - void + void * void_ratio
_, void_lag, _ = slab(1.0, void_storage, (1 - f) / tau)
void_factor = void_lag / lag0
assert abs(void_factor / lag_factor - void_storage / (1 - f)) < 1e-3
face_area = 2 * f / flake_thick_um            # 1/um, broad faces
excess_nm = 3.0                               # surface excess / concentration
face_gain = face_area * excess_nm * 1e-3 / (1 - f)
barrier_eV = 0.4
kB_eV = const.k / const.e
per_kelvin = np.exp(barrier_eV / kB_eV * (1 / T - 1 / (T + 1))) - 1
affinity = 0.05                               # 1/atm
curvature = affinity * pressure * cmHg / const.atm
fill_time = (flake_width_um * 1e-4 / 2)**2 / D / hour

print("INPUTS (rough round values)")
print(f"film thickness = {thickness_cm*10:.1f} mm")
print(f"polymer diffusivity D = {D:.1e} cm2/s")
print(f"polymer solubility S = {S:.1e} cm3(STP)/(cm3 cmHg)")
print(f"flake thickness = {flake_thick_um:.0f} um")
print(f"flake width = {flake_width_um:.0f} um")
print(f"flake fraction f = {f:.2f}, aspect ratio a = {a:.0f}")
print(f"temperature = {T:.2f} K, oxygen pressure = {pressure:.0f} cmHg")
print("NIELSEN FILM")
print(f"tau = 1 + a f/2 = {tau:.3f}")
print(f"steady reduction factor = {flux0/flux1:.3f}")
print(f"lag factor from simulated release = {lag_factor:.3f}")
print(f"permeability: plain {P0:.4f}, filled {P1:.4f} Barrer")
print(f"time lag: plain {theta0:.1f}, filled {theta1:.1f} h")
print(f"filled time lag = {theta1/24:.1f} days")
print(f"oxygen flux, plain = {J0:.3f} cm3(STP)/(m2 day)")
print(f"oxygen flux, filled = {J1:.3f} cm3(STP)/(m2 day)")
print(f"P wrongly inferred from lag factor = {P0/lag_factor:.4f} Barrer")
print(f"its error = {100*(P0/lag_factor/P1-1):.1f} %")
print(f"lag wrongly inferred from flux = {theta0*flux0/flux1:.1f} h")
print(f"flux at three lags / steady flux = {late:.4f}")
print(f"three filled lags = {3*theta1/24:.1f} days")
print("LITERAL TUBE OF LENGTH tau*l")
print(f"steady reduction = {tube_reduction:.2f}")
print(f"lag factor = {tube_lag_factor:.2f}")
print("PATH COUNT, NARROW SLITS (separate test array)")
print(f"shortest right-angled path / thickness = {path_found:.3f}")
print(f"1 + a f/2 for that array = {path_count:.3f}")
print("RESOLVED RIBBONS, same f and a, slit 50 um, layer pitch 16 um")
print(f"number of layers = {LAYERS}, thickness = {LAYERS*16} um")
for s, (red, lag_exact, lag_time) in cases.items():
    print(f"shift {s} um: reduction {red:.2f}, lag factor {lag_time:.2f},"
          f" ratio {lag_time/red:.4f}")
    print(f"  ratio predicted with faces {ends[s][0]:.4f},"
          f" endless stack {ends[s][1]:.4f}")
print(f"shift nearest to Nielsen's flux = {match} um")
print(f"change of reduction on halving cells = {100*grid_change:.1f} %")
for layers, ratio in few.items():
    print(f"{layers} layers, shift 125 um: lag/reduction = {ratio:.4f}")
print("NEGLECTED EFFECTS")
print(f"oxygen stored in void / in polymer = {void_ratio:.2f}")
print(f"lag factor, 1 % air voids spread evenly, same flux = {void_factor:.3f}")
print(f"assumed surface excess length = {excess_nm:.0f} nm")
print(f"lag gain by adsorption on faces = {100*face_gain:.3f} %")
print(f"assumed activation energy of D = {barrier_eV:.1f} eV")
print(f"change of D per 1 K = {100*per_kelvin:.1f} %")
print(f"assumed sorption affinity = {affinity:.2f} 1/atm")
print(f"isotherm curvature, affinity*pressure = {100*curvature:.2f} %")
print(f"time to fill half a flake width = {fill_time:.2f} h")
print("every check passed")
```

Printed output:

```
INPUTS (rough round values)
film thickness = 1.0 mm
polymer diffusivity D = 1.0e-08 cm2/s
polymer solubility S = 1.0e-03 cm3(STP)/(cm3 cmHg)
flake thickness = 5 um
flake width = 200 um
flake fraction f = 0.25, aspect ratio a = 40
temperature = 298.15 K, oxygen pressure = 16 cmHg
NIELSEN FILM
tau = 1 + a f/2 = 6.000
steady reduction factor = 8.000
lag factor from simulated release = 6.000
permeability: plain 0.1000, filled 0.0125 Barrer
time lag: plain 46.3, filled 277.8 h
filled time lag = 11.6 days
oxygen flux, plain = 1.382 cm3(STP)/(m2 day)
oxygen flux, filled = 0.173 cm3(STP)/(m2 day)
P wrongly inferred from lag factor = 0.0167 Barrer
its error = 33.3 %
lag wrongly inferred from flux = 370.4 h
flux at three lags / steady flux = 0.9856
three filled lags = 34.7 days
LITERAL TUBE OF LENGTH tau*l
steady reduction = 48.00
lag factor = 36.00
PATH COUNT, NARROW SLITS (separate test array)
shortest right-angled path / thickness = 13.500
1 + a f/2 for that array = 13.375
RESOLVED RIBBONS, same f and a, slit 50 um, layer pitch 16 um
number of layers = 62, thickness = 992 um
shift 0 um: reduction 4.83, lag factor 3.62, ratio 0.7499
  ratio predicted with faces 0.7500, endless stack 0.7503
shift 25 um: reduction 7.50, lag factor 5.60, ratio 0.7474
  ratio predicted with faces 0.7478, endless stack 0.7507
shift 60 um: reduction 31.77, lag factor 23.53, ratio 0.7407
  ratio predicted with faces 0.7409, endless stack 0.7503
shift 125 um: reduction 64.03, lag factor 47.31, ratio 0.7389
  ratio predicted with faces 0.7390, endless stack 0.7501
shift nearest to Nielsen's flux = 25 um
change of reduction on halving cells = -1.8 %
2 layers, shift 125 um: lag/reduction = 0.3142
10 layers, shift 125 um: lag/reduction = 0.6792
NEGLECTED EFFECTS
oxygen stored in void / in polymer = 12.05
lag factor, 1 % air voids spread evenly, same flux = 6.884
assumed surface excess length = 3 nm
lag gain by adsorption on faces = 0.040 %
assumed activation energy of D = 0.4 eV
change of D per 1 K = 5.3 %
assumed sorption affinity = 0.05 1/atm
isotherm curvature, affinity*pressure = 1.05 %
time to fill half a flake width = 2.78 h
every check passed
```
